# Why a Positive Corrosion-Potential Shift Does Not Prove Protection: a program that tests the result

```python
"""Result under test: a positive corrosion-potential shift does not prove protection.
With an unchanged, increasing anodic curve, faster cathodic kinetics raises both the
corrosion potential U and the corrosion current i. For Tafel curves
  U shift = T ln(rc/ra)/(a+c),   i ratio = ra**(c/(a+c)) * rc**(a/(a+c)),
where T is the thermal voltage, a and c are the anodic and cathodic transfer
coefficients, and ra and rc multiply the anodic and cathodic rates.
Potentials are in V against the standard hydrogen electrode (SHE), current densities
in A/cm2 internally. Material parameters are rough illustrative values;
platinum in acid can be much faster than assumed here.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipkm1

temperature = 298.15
T = const.k * temperature / const.e
faraday = const.e * const.N_A
a, c = 1.5, 0.5
U_iron = -0.44
pH = 1.0
U_hyd = -T * np.log(10) * pH
i0_iron = 1e-9
i0_hyd_iron = 1e-6
i0_hyd_pt = 1e-3
pt_fraction = 0.01
micro = 1e6


def anodic(U, ra=1.0):
    return ra * i0_iron * np.exp(a * (U - U_iron) / T)


def cathodic(U, rc=1.0, limit=np.inf):
    kinetic = rc * i0_hyd_iron * np.exp(c * (U_hyd - U) / T)
    return kinetic / (1 + kinetic / limit)


def crossing(ra=1.0, rc=1.0, limit=np.inf):
    U = brentq(lambda x: np.log(anodic(x, ra) / cathodic(x, rc, limit)),
               -0.8, 0.3, xtol=1e-14)
    return U, cathodic(U, rc, limit)


# Tafel crossings found numerically, compared with the closed forms
r = ((1 - pt_fraction) * i0_hyd_iron + pt_fraction * i0_hyd_pt) / i0_hyd_iron
U0, i0 = crossing()
A = i0_iron * np.exp(-a * U_iron / T)
K = i0_hyd_iron * np.exp(c * U_hyd / T)
assert abs(U0 - T * np.log(K / A) / (a + c)) < 1e-10
assert abs(i0 / (A**(c / (a + c)) * K**(a / (a + c))) - 1) < 1e-8
cases = {
    "faster cathode": (1.0, r),
    "anodic inhibition": (1 / r, 1.0),
    "mixed change": (r**(-a / (a + c)), r**(c / (a + c))),
}
results = {}
for name, (ra, rc) in cases.items():
    U, i = crossing(ra, rc)
    shift = T * np.log(rc / ra) / (a + c)
    ratio = ra**(c / (a + c)) * rc**(a / (a + c))
    assert abs(U - U0 - shift) < 1e-10
    assert abs(i / i0 / ratio - 1) < 1e-8
    assert abs(i / i0 / (ra * np.exp(a * (U - U0) / T)) - 1) < 1e-8
    h = 1e-5
    net_change = (anodic(U + h, ra) - cathodic(U + h, rc)
                  - anodic(U - h, ra) + cathodic(U - h, rc))
    Rp = 2 * h / net_change
    assert abs(Rp * (a + c) * i / T - 1) < 1e-5
    results[name] = (U, i, Rp)
U1, i1, Rp1 = results["faster cathode"]
assert U1 > U0 and i1 > i0
assert results["anodic inhibition"][1] < i0
assert abs(results["mixed change"][1] / i0 - 1) < 1e-8
Rp0 = T / ((a + c) * i0)
threshold = np.exp(-a * (U1 - U0) / T)

# Transport limit: local response laws against displaced numerical crossings
limit = 100e-6
UL0, iL0 = crossing(limit=limit)
UL1, iL1 = crossing(rc=r, limit=limit)
g = 1 - iL0 / limit
step = 1e-4
Up, ip = crossing(rc=np.exp(step), limit=limit)
Um, im = crossing(rc=np.exp(-step), limit=limit)
dU_dlnk = (Up - Um) / (2 * step)
dlni_dlnk = np.log(ip / im) / (2 * step)
assert abs(dU_dlnk / (T * g / (a + c * g)) - 1) < 1e-5
assert abs(dlni_dlnk / (a * g / (a + c * g)) - 1) < 1e-5
assert UL1 > UL0 and iL0 < iL1 < limit
Uhi, ihi = crossing(rc=1e6, limit=limit)
Uhi2, ihi2 = crossing(rc=1e7, limit=limit)
assert abs(ihi2 / ihi - 1) < 1e-3 and abs(Uhi2 - Uhi) < 1e-4

# Disc diffusion: a flux density (2/pi)/sqrt(1-r*r) must give unit concentration
# drop everywhere on a unit disc, and a total flux of 4 (unit diffusivity)


def disc_drop(rho):
    def integrand(phi):
        s = np.sin(phi)
        return s * 4 * ellipkm1(((s - rho) / (s + rho))**2) / (s + rho)
    value = quad(integrand, 0, np.pi / 2, points=[np.arcsin(rho)], limit=200)[0]
    return (2 / np.pi) * value / (2 * np.pi)


for rho in (0.3, 0.5, 0.8):
    assert abs(disc_drop(rho) - 1) < 1e-5
disc_flux = quad(lambda phi: (2 / np.pi) * 2 * np.pi * np.sin(phi), 0, np.pi / 2)[0]
assert abs(disc_flux - 4) < 1e-10

# Fuller model: reverse reactions, lost iron area and proton transport
diffusivity = 9e-5       # cm2/s
layer = 0.01             # cm
radius = 1e-3            # cm
conductivity = 0.04      # S/cm
proton = 10**(-pH) * 1e-3  # mol/cm3
planar_limit = faraday * diffusivity * proton / layer
disc_limit = disc_flux * faraday * diffusivity * proton / (np.pi * radius)


def hydrogen(U, exchange, lim):
    forward = np.exp(c * (U_hyd - U) / T)
    backward = np.exp(-(1 - c) * (U_hyd - U) / T)
    return exchange * (forward - backward) / (1 + exchange * forward / lim)


def full_crossing(f, pt_exchange):
    pt_limit = 1 / (1 / disc_limit + f / planar_limit)

    def metal(U):
        x = (U - U_iron) / T
        return (1 - f) * i0_iron * (np.exp(a * x) - np.exp(-(2 - a) * x))

    def hyd(U):
        return ((1 - f) * hydrogen(U, i0_hyd_iron, planar_limit)
                + f * hydrogen(U, pt_exchange, pt_limit))

    U = brentq(lambda x: metal(x) - hyd(x), -0.43, U_hyd, xtol=1e-14)
    return U, metal(U), hydrogen(U, pt_exchange, pt_limit)


UF0, iF0, _ = full_crossing(0.0, i0_hyd_pt)
UF1, iF1, local1 = full_crossing(pt_fraction, i0_hyd_pt)
UF2, iF2, local2 = full_crossing(pt_fraction, i0_hyd_pt * 1e6)
assert abs(iF0 / i0 - 1) < 0.05 and abs(iF1 / i1 - 1) < 0.10
assert UF2 > UF1 > UF0 and iF2 > iF1 > iF0
scan = np.array([full_crossing(f, i0_hyd_pt)[:2] for f in np.linspace(0, 0.05, 11)])
assert np.all(np.diff(scan, axis=0) > 0)
ohmic1 = local1 * np.pi * radius**2 / (disc_flux * conductivity * radius)
ohmic2 = local2 * np.pi * radius**2 / (disc_flux * conductivity * radius)

# Passivation exception: a separate model metal with an active-passive curve
U_pass, width, i_pass = -0.23, 0.005, 1e-6


def passivating(U):
    covered = 1 / (1 + np.exp(-(U - U_pass) / width))
    return anodic(U) * (1 - covered) + i_pass * covered


def passive_balance(U, speed):
    return hydrogen(U, speed * i0_hyd_iron, np.inf) - passivating(U)


def all_roots(speed):
    grid = np.linspace(-0.43, U_hyd, 8001)
    y = passive_balance(grid, speed)
    places = np.where(y[:-1] * y[1:] < 0)[0]
    return [brentq(passive_balance, grid[j], grid[j + 1], args=(speed,), xtol=1e-14)
            for j in places]


roots_before, roots_after = all_roots(1.0), all_roots(r)
assert len(roots_before) == 3 and len(roots_after) == 1
UP0, UP1 = roots_before[0], roots_after[0]
iP0, iP1 = passivating(UP0), passivating(UP1)
capacitance = 20e-6      # F/cm2


def relax(start, speed):
    solution = solve_ivp(lambda t, y: passive_balance(y, speed) / capacitance,
                         (0, 5), [start], method="BDF", rtol=1e-8, atol=1e-10)
    assert solution.success
    return solution.y[0, -1]


assert abs(relax(UP0 + 0.001, 1.0) - UP0) < 1e-5
U_end = relax(UP0, r)
assert abs(U_end - UP1) < 1e-5
assert UP1 > UP0 and iP1 < iP0

# Penetration from Faraday's law, checked by counting atoms in the bcc cell
molar_mass, density, lattice = 55.845, 7.87, 2.87e-8
year = 365.25 * 86400


def penetration(i):
    return i * molar_mass / (2 * faraday * density) * year * 1e4


atom_count = i0 / (2 * const.e) * lattice**3 / 2 * year * 1e4
assert abs(atom_count / penetration(i0) - 1) < 0.01

print(f"Temperature {temperature:.2f} K; thermal voltage {T:.5f} V; pH {pH:.1f}")
print(f"Transfer coefficients: anodic {a:.1f}, cathodic {c:.1f}")
print(f"Tafel slopes: anodic {T*np.log(10)/a:.4f}, cathodic {T*np.log(10)/c:.4f} V/decade")
print(f"Reference potentials: iron {U_iron:.3f}, hydrogen {U_hyd:.4f} V vs SHE")
print(f"Iron dissolution exchange current {i0_iron*micro:.4f} uA/cm2")
print(f"Hydrogen exchange current: on iron {i0_hyd_iron*micro:.1f}, "
      f"on Pt {i0_hyd_pt*micro:.0f} uA/cm2")
print(f"Pt area fraction {pt_fraction:.3f}; cathodic speed-up {r:.2f}")
print("Curves: U (V vs SHE), anodic, cathodic bare, cathodic with Pt (uA/cm2)")
for U in np.linspace(-0.30, -0.18, 7):
    print(f"  {U:.3f} {anodic(U)*micro:10.2f} {cathodic(U)*micro:10.2f} "
          f"{cathodic(U, r)*micro:10.2f}")
print(f"Bare iron: U {U0:.4f} V vs SHE, i {i0*micro:.2f} uA/cm2, Rp {Rp0:.1f} ohm cm2")
print("Three changes: U (V vs SHE), i (uA/cm2), i ratio, Rp (ohm cm2)")
for name, (U, i, Rp) in results.items():
    print(f"  {name}: {U:.4f}, {i*micro:.2f}, {i/i0:.3f}, {Rp:.1f}")
print("Rate factors: anodic, cathodic")
for name, (ra, rc) in cases.items():
    print(f"  {name}: {ra:.4f}, {rc:.4f}")
print(f"Common potential shift {U1-U0:.4f} V")
print(f"Anodic rate factor needed for protection: below {threshold:.4f}")
print(f"Penetration: bare {penetration(i0):.0f}, with Pt {penetration(i1):.0f} um/year")
print(f"Transport variant: limit {limit*micro:.0f} uA/cm2, initial g {g:.4f}")
print(f"  before: U {UL0:.4f} V vs SHE, i {iL0*micro:.2f} uA/cm2")
print(f"  after same speed-up: U {UL1:.4f} V vs SHE, i {iL1*micro:.2f} uA/cm2")
print(f"  initial response: dU/dlnk {dU_dlnk:.5f} V, dlni/dlnk {dlni_dlnk:.4f}")
print(f"  speed-up 1e6: U {Uhi:.4f} V vs SHE, i {ihi*micro:.3f} uA/cm2")
print(f"Proton data: D {diffusivity:.1e} cm2/s, layer {layer*1e4:.0f} um")
print(f"Pt disc radius {radius*1e4:.0f} um; conductivity {conductivity:.3f} S/cm")
print(f"Proton limits: planar {planar_limit*1e3:.1f}, single disc {disc_limit*1e3:.0f} mA/cm2")
print(f"Fuller model, bare: U {UF0:.4f} V vs SHE, i {iF0*micro:.2f} uA/cm2")
print(f"Fuller model, Pt: U {UF1:.4f} V vs SHE, i {iF1*micro:.2f} uA/cm2")
print(f"  change of i from simple Pt model {100*(iF1/i1-1):.2f} percent")
print(f"  ohmic drop at a Pt disc {ohmic1*1e3:.3f} mV")
print(f"Very fast Pt, migration neglected: U {UF2:.4f} V vs SHE, i {iF2*micro:.0f} uA/cm2")
print(f"  ohmic drop at a Pt disc, underestimated with bulk conductivity: {ohmic2*1e3:.1f} mV")
print(f"Passivating model: midpoint {U_pass:.3f} V vs SHE, width {width*1e3:.1f} mV, "
      f"film current {i_pass*micro:.1f} uA/cm2")
print(f"  double-layer capacitance {capacitance*micro:.0f} uF/cm2")
print(f"  crossings: before {len(roots_before)}, after {len(roots_after)}")
print(f"  before, active: U {UP0:.4f} V vs SHE, i {iP0*micro:.2f} uA/cm2")
print(f"  after, passive: U {UP1:.4f} V vs SHE, i {iP1*micro:.3f} uA/cm2")
print(f"  potential reached by time integration {U_end:.4f} V vs SHE")
print("success")
```

Running it gives:

```
Temperature 298.15 K; thermal voltage 0.02569 V; pH 1.0
Transfer coefficients: anodic 1.5, cathodic 0.5
Tafel slopes: anodic 0.0394, cathodic 0.1183 V/decade
Reference potentials: iron -0.440, hydrogen -0.0592 V vs SHE
Iron dissolution exchange current 0.0010 uA/cm2
Hydrogen exchange current: on iron 1.0, on Pt 1000 uA/cm2
Pt area fraction 0.010; cathodic speed-up 10.99
Curves: U (V vs SHE), anodic, cathodic bare, cathodic with Pt (uA/cm2)
  -0.300       3.55     108.52    1192.68
  -0.280      11.40      73.53     808.14
  -0.260      36.64      49.83     547.59
  -0.240     117.77      33.76     371.04
  -0.220     378.58      22.88     251.41
  -0.200    1216.91      15.50     170.35
  -0.180    3911.69      10.50     115.43
Bare iron: U -0.2561 V vs SHE, i 46.14 uA/cm2, Rp 278.4 ohm cm2
Three changes: U (V vs SHE), i (uA/cm2), i ratio, Rp (ohm cm2)
  faster cathode: -0.2253, 278.50, 6.036, 46.1
  anodic inhibition: -0.2253, 25.34, 0.549, 506.9
  mixed change: -0.2253, 46.14, 1.000, 278.4
Rate factors: anodic, cathodic
  faster cathode: 1.0000, 10.9900
  anodic inhibition: 0.0910, 1.0000
  mixed change: 0.1657, 1.8207
Common potential shift 0.0308 V
Anodic rate factor needed for protection: below 0.1657
Penetration: bare 535, with Pt 3232 um/year
Transport variant: limit 100 uA/cm2, initial g 0.6615
  before: U -0.2614 V vs SHE, i 33.85 uA/cm2
  after same speed-up: U -0.2465 V vs SHE, i 80.80 uA/cm2
  initial response: dU/dlnk 0.00928 V, dlni/dlnk 0.5420
  speed-up 1e6: U -0.2428 V vs SHE, i 100.000 uA/cm2
Proton data: D 9.0e-05 cm2/s, layer 100 um
Pt disc radius 10 um; conductivity 0.040 S/cm
Proton limits: planar 86.8, single disc 1106 mA/cm2
Fuller model, bare: U -0.2561 V vs SHE, i 46.11 uA/cm2
Fuller model, Pt: U -0.2254 V vs SHE, i 272.67 uA/cm2
  change of i from simple Pt model -2.09 percent
  ohmic drop at a Pt disc 0.486 mV
Very fast Pt, migration neglected: U -0.1644 V vs SHE, i 9651 uA/cm2
  ohmic drop at a Pt disc, underestimated with bulk conductivity: 18.9 mV
Passivating model: midpoint -0.230 V vs SHE, width 5.0 mV, film current 1.0 uA/cm2
  double-layer capacitance 20 uF/cm2
  crossings: before 3, after 1
  before, active: U -0.2560 V vs SHE, i 46.06 uA/cm2
  after, passive: U -0.0615 V vs SHE, i 1.000 uA/cm2
  potential reached by time integration -0.0615 V vs SHE
success
```
